# Heating of carriers by a uniform field under elastic scattering: a program that tests the result

```python
"""
Carriers in a uniform force F with elastic isotropic scattering and a constant
mean free path lam have no steady state. Result under test:
    mean energy = (m/2) Gamma(5/3) (3 lam F^2 t / m^2)^(2/3)   for energy >> F lam
together with the exact identity
    <v^3> + 3 (lam F/m) <v_z> = constant + 3 lam F^2 t / m^2.
Scaled units: energy F*lam, speed sqrt(F lam/m), time tau0 = sqrt(m lam/F),
length lam. In them w is the speed and T the time. The force points along z.
r is the ratio carrier mass / atom mass (r = 0: purely elastic scattering),
theta is the gas thermal energy kT/(F lam).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.special import gamma
from scipy.stats import kstest


def simulate(n, times, r, rng):
    """Monte Carlo from rest; returns velocities, x positions, collisions per carrier."""
    v = np.zeros((3, n))
    x = np.zeros(n)
    collisions = 0
    previous = 0.0
    record = []
    for target in times:
        left = np.full(n, target - previous)
        active = np.arange(n)
        while active.size:
            vx, vy, vz = v[0, active], v[1, active], v[2, active]
            speed = np.sqrt(vx * vx + vy * vy + vz * vz)
            remaining = left[active]
            window = np.minimum(3.0 / (1.0 + speed), remaining)
            bound = speed + window          # no carrier can be faster in the window
            s = rng.standard_exponential(active.size) / bound
            event = s < window
            s = np.minimum(s, window)
            x[active] += vx * s
            vz = vz + s
            speed = np.sqrt(vx * vx + vy * vy + vz * vz)
            hit = event & (rng.random(active.size) * bound < speed)
            k = np.flatnonzero(hit)
            c = 2 * rng.random(k.size) - 1
            phi = 2 * np.pi * rng.random(k.size)
            q = np.sqrt(1 - c * c)
            g = speed[k]
            # two-body kinematics with an atom at rest, isotropic in the centre of mass
            vx[k] = (r * vx[k] + g * q * np.cos(phi)) / (1 + r)
            vy[k] = (r * vy[k] + g * q * np.sin(phi)) / (1 + r)
            vz[k] = (r * vz[k] + g * c) / (1 + r)
            collisions += k.size
            v[0, active], v[1, active], v[2, active] = vx, vy, vz
            remaining = remaining - s
            left[active] = remaining
            active = active[remaining > 0]
        previous = target
        record.append((v.copy(), x.copy(), collisions / n))
    return record


def diffuse(T, r, theta, start_theta, path=None, n=300, wmax=25.0):
    """Finite-volume energy diffusion from a Maxwellian; returns <w^2/2>, <w^3>."""
    edge = np.linspace(0, wmax, n + 1)
    dw = edge[1]
    volume = np.diff(edge**3) / 3
    face = edge[1:-1]
    lam = np.ones(n - 1) if path is None else path(face)
    spread = lam * face / 3 + r * theta * face**3 / lam
    drag = r * face**4 / lam
    out = (spread / dw - drag / 2) / volume[:-1]
    back = (spread / dw + drag / 2) / volume[1:]
    A = np.zeros((n, n))
    i = np.arange(n - 1)
    A[i, i] -= out
    A[i + 1, i] += out
    A[i, i + 1] += back
    A[i + 1, i + 1] -= back
    centre = (edge[1:] + edge[:-1]) / 2
    p = np.exp(-centre**2 / (2 * start_theta)) * volume
    p = expm(A * T) @ (p / p.sum())
    energy = np.diff(edge**5) / (10 * volume)
    cube = np.diff(edge**6) / (6 * volume)
    return p @ energy, p @ cube


def law(T):
    return 0.5 * gamma(5 / 3) * (3 * T)**(2 / 3)


# Helium gas example, SI units inside the program
pressure, temperature, field = const.torr, 300.0, 100.0
sigma = 6e-20                       # rough typical cross-section, m^2
threshold_eV = 20.0                 # rough excitation threshold
e, m = const.e, const.m_e
atom_mass = const.physical_constants["alpha particle mass"][0] + 2 * m
density = pressure / (const.k * temperature)
lam = 1 / (density * sigma)
unit_eV = field * lam
tau0 = np.sqrt(m * lam / (e * field))
speed_unit = lam / tau0
r_he = m / atom_mass
theta = const.k * temperature / (e * unit_eV)
t_us = np.array([0.05, 0.1, 0.2, 0.4, 0.8, 1.6])
T = t_us * 1e-6 / tau0

print(f"gas: {pressure/const.torr:.1f} Torr, {temperature:.0f} K; field {field/100:.1f} V/cm")
print(f"cross-section (rough) = {sigma*1e20:.1f} x 1e-20 m^2")
print(f"gas density = {density:.3e} m^-3")
print(f"mean free path = {lam*1e3:.4f} mm")
print(f"energy unit F*lam = {unit_eV:.5f} eV")
print(f"time unit tau0 = {tau0*1e9:.3f} ns")
print(f"speed unit = {speed_unit/1e3:.2f} km/s")
print(f"atom/electron mass ratio = {1/r_he:.1f}")
print(f"gas kT = {theta*unit_eV:.5f} eV")

# Exact identity at early times, where energy diffusion is not yet accurate
rng = np.random.default_rng(20417)
n_short = 200000
short_T = [1.0, 2.0, 8.0]
print(f"early run: {n_short} carriers; both sides in scaled units")
for Ti, (v, x, count) in zip(short_T, simulate(n_short, short_T, 0.0, rng)):
    w = np.sqrt((v**2).sum(axis=0))
    sample = w**3 + 3 * v[2]
    error = sample.std() / np.sqrt(n_short)
    assert abs(sample.mean() - 3 * Ti) < 4.5 * error
    print(f"T={Ti:.0f}: <w^3>={np.mean(w**3):.3f}, identity sum={sample.mean():.3f}"
          f" +- {error:.3f}, 3T={3*Ti:.0f}")
drift_mc = v[2].mean()
drift_error = v[2].std() / np.sqrt(n_short)
drift_law = 2 * law(short_T[-1]) / (3 * short_T[-1])
flux = np.mean(w * v[2])
assert abs(drift_mc / drift_law - 1) < 0.08
assert abs(flux - 1) < 0.06
print(f"T=8 drift: simulation {drift_mc:.4f} +- {drift_error:.4f}, law {drift_law:.4f}")
print(f"T=8 <w w_z> = {flux:.4f} (scaled)")

# Long elastic run: exponent, prefactor, distribution, collisions, transverse spread
n_long = 10000
record = simulate(n_long, T, 0.0, rng)
energies = np.array([(v**2).sum(axis=0) / 2 for v, x, count in record])
mean = energies.mean(axis=1)
sem = energies.std(axis=1) / np.sqrt(n_long)
slope = np.polyfit(np.log(T[1:]), np.log(mean[1:]), 1)[0]
batches = energies.reshape(len(T), 20, -1).mean(axis=2)
batch_slopes = np.polyfit(np.log(T[1:]), np.log(batches[1:]), 1)[0]
slope_error = batch_slopes.std(ddof=1) / np.sqrt(20)
assert abs(slope - 2 / 3) < 0.02
assert np.all(np.abs(mean[1:] / law(T[1:]) - 1) < 0.04)
cube_scaled = (2 * energies[-1])**1.5 / (3 * T[-1])
distance = kstest(cube_scaled, "expon").statistic
assert distance < 0.025


def collision_law(T):
    return 0.75 * gamma(4 / 3) * 3**(1 / 3) * T**(4 / 3)


count = record[-1][2]
x2 = np.mean(record[-1][1]**2)
assert abs(count / collision_law(T[-1]) - 1) < 0.03
assert abs(x2 / (2 * collision_law(T[-1]) / 3) - 1) < 0.08

real = np.array([diffuse(Ti, r_he, theta, theta)[0] for Ti in T])
print(f"long run: {n_long} carriers; mean energies in eV")
print("t(us)  T  elastic simulation +- error  2/3 law  with recoil and gas heat (diffusion equation, slightly high at the first time)")
for i in range(len(T)):
    print(f"{t_us[i]:.2f} {T[i]:7.2f} {mean[i]*unit_eV:.4f} +- {sem[i]*unit_eV:.4f}"
          f" {law(T[i])*unit_eV:.4f} {real[i]*unit_eV:.4f}")
print(f"fitted exponent, {t_us[1]:.1f} to {t_us[-1]:.1f} us = {slope:.4f} +- {slope_error:.4f}")
print(f"largest gap to exponential law of w^3 = {distance:.4f}")
print(f"collisions by {t_us[-1]:.1f} us: simulation {count:.1f}, law {collision_law(T[-1]):.1f}")
print(f"rms x at {t_us[-1]:.1f} us: simulation {np.sqrt(x2)*lam*100:.3f} cm,"
      f" law {np.sqrt(2*collision_law(T[-1])/3)*lam*100:.3f} cm")

# The diffusion equation started from a Maxwellian must forget its start
_, cube0 = diffuse(0.0, 0.0, 0.0, theta)
energy_fv, cube_fv = diffuse(T[-1], 0.0, 0.0, theta)
assert abs((cube_fv - cube0) / (3 * T[-1]) - 1) < 0.005
assert abs(energy_fv / law(T[-1]) - 1) < 0.01


# Recoil restores a steady state: simulation with light atoms, then helium
def recoil_mean(r):
    return gamma(5 / 4) / gamma(3 / 4) / np.sqrt(3 * r)


r_test = 1 / 400
test_T = [200.0, 400.0]
steady_mc = [np.mean((v**2).sum(axis=0)) / 2
             for v, x, c in simulate(4000, test_T, r_test, rng)]
assert abs(steady_mc[1] / steady_mc[0] - 1) < 0.06
assert all(abs(s / recoil_mean(r_test) - 1) < 0.06 for s in steady_mc)
cold = diffuse(8000.0, r_he, 0.0, theta)[0]
assert abs(cold / recoil_mean(r_he) - 1) < 0.01
warm_a = diffuse(4000.0, r_he, theta, theta)[0]
warm_b = diffuse(8000.0, r_he, theta, theta)[0]
assert abs(warm_b / warm_a - 1) < 2e-3
print(f"recoil test, mass ratio {1/r_test:.0f}: energy/(F lam) at T=200, 400 ="
      f" {steady_mc[0]:.3f}, {steady_mc[1]:.3f}; formula {recoil_mean(r_test):.3f}")
print(f"helium steady energy, constant cross-section: cold-gas formula {recoil_mean(r_he)*unit_eV:.4f} eV,"
      f" cold numerical {cold*unit_eV:.4f} eV")
print(f"helium steady energy, constant cross-section, at {temperature:.0f} K = {warm_b*unit_eV:.4f} eV")

# Main example time and the effects left out of the elastic model
j = 2
Tj = T[j]
energy_j = law(Tj)
thermal_start = diffuse(Tj, 0.0, 0.0, theta)[0]


def varied_path(w):
    energy_eV = w**2 / 2 * unit_eV
    return sigma / (1e-20 * (5 + 2 * np.minimum(energy_eV / 3, 1)))


varied = diffuse(Tj, 0.0, 0.0, theta, varied_path)[0]
tail_log10 = -(2 * threshold_eV / unit_eV)**1.5 / (3 * Tj) / np.log(10)
print(f"main example at t = {t_us[j]:.1f} us:")
print(f"mean energy by 2/3 law = {energy_j*unit_eV:.4f} eV = {energy_j*unit_eV*e:.3e} J")
print(f"drift velocity by law = {2*energy_j/(3*Tj)*speed_unit/1e3:.2f} km/s")
print(f"rms speed by law = {np.sqrt(2*energy_j)*speed_unit/1e3:.1f} km/s")
print(f"distance along force = {energy_j*lam*100:.3f} cm")
print(f"rms transverse x = {np.sqrt(2*collision_law(Tj)/3)*lam*100:.3f} cm")
print(f"mean number of collisions by law = {collision_law(Tj):.1f}")
print(f"elastic, thermal start = {thermal_start*unit_eV:.4f} eV")
print(f"recoil and gas heat change it by {100*(real[j]/thermal_start-1):.2f} %")
print(f"assumed linear rise of cross-section, 5 to 7 x 1e-20 m^2 over 0 to 3 eV (not helium data), changes it by"
      f" {100*(varied/thermal_start-1):.2f} %")
print(f"log10 fraction above {threshold_eV:.0f} eV (rough threshold), diffusion law extrapolated beyond its validity = {tail_log10:.1f}")
print("PASS")
```

Running it gives:

```
gas: 1.0 Torr, 300 K; field 1.0 V/cm
cross-section (rough) = 6.0 x 1e-20 m^2
gas density = 3.219e+22 m^-3
mean free path = 0.5178 mm
energy unit F*lam = 0.05178 eV
time unit tau0 = 5.426 ns
speed unit = 95.43 km/s
atom/electron mass ratio = 7296.3
gas kT = 0.02585 eV
early run: 200000 carriers; both sides in scaled units
T=1: <w^3>=0.818, identity sum=3.001 +- 0.004, 3T=3
T=2: <w^3>=3.953, identity sum=6.006 +- 0.011, 3T=6
T=8: <w^3>=23.041, identity sum=24.020 +- 0.052, 3T=24
T=8 drift: simulation 0.3263 +- 0.0035, law 0.3130
T=8 <w w_z> = 1.0295 (scaled)
long run: 10000 carriers; mean energies in eV
t(us)  T  elastic simulation +- error  2/3 law  with recoil and gas heat (diffusion equation, slightly high at the first time)
0.05    9.22 0.2085 +- 0.0014 0.2137 0.2245
0.10   18.43 0.3350 +- 0.0023 0.3392 0.3456
0.20   36.86 0.5339 +- 0.0037 0.5384 0.5343
0.40   73.72 0.8649 +- 0.0059 0.8547 0.8150
0.80  147.44 1.3566 +- 0.0093 1.3568 1.1915
1.60  294.89 2.1500 +- 0.0146 2.1538 1.5898
fitted exponent, 0.1 to 1.6 us = 0.6710 +- 0.0045
largest gap to exponential law of w^3 = 0.0054
collisions by 1.6 us: simulation 1894.9, law 1895.9
rms x at 1.6 us: simulation 1.820 cm, law 1.841 cm
recoil test, mass ratio 400: energy/(F lam) at T=200, 400 = 8.542, 8.572; formula 8.541
helium steady energy, constant cross-section: cold-gas formula 1.8888 eV, cold numerical 1.8886 eV
helium steady energy, constant cross-section, at 300 K = 1.9104 eV
main example at t = 0.2 us:
mean energy by 2/3 law = 0.5384 eV = 8.627e-20 J
drift velocity by law = 17.95 km/s
rms speed by law = 435.2 km/s
distance along force = 0.538 cm
rms transverse x = 0.460 cm
mean number of collisions by law = 118.5
elastic, thermal start = 0.5458 eV
recoil and gas heat change it by -2.11 %
assumed linear rise of cross-section, 5 to 7 x 1e-20 m^2 over 0 to 3 eV (not helium data), changes it by 7.61 %
log10 fraction above 20 eV (rough threshold), diffusion law extrapolated beyond its validity = -84.3
PASS
```
